Sphere under a spherical tip: comments on the apparent width

The statement under comment. A rigid sphere of radius r rests on a rigid flat and is scanned by a rigid tip whose end is part of a sphere of radius R. If the tip touches the particle on its spherical end throughout, the image has height 2r and full base width w = 4√(Rr).

1. At “a tip whose end is part of a sphere”

The tip needs a shape above its end as well. Let its axis be vertical, and let the spherical end pass smoothly into a cone that continues upward. The half-angle β of the cone is measured between axis and side, with 0 < β < π/2.

Let f(ρ) be the height of the tip surface above the apex at distance ρ from the axis. On the spherical end, let θ be the angle at the centre of the tip sphere, measured from the downward direction. Then

ρ = R sin θ, f = R(1 − cos θ), df/dρ = (R sin θ)/(R cos θ) = tan θ.

The cone has slope cot β. A smooth join requires tan θ = cot β, so the spherical end covers 0 ≤ θ ≤ π/2 − β. The slope rises along the spherical end and stays constant on the cone. It never decreases with ρ, so f is convex, and the solid tip, which consists of all points on or above this surface, is a convex body. Comment 4 uses this.

2. At “the image”

The image records the position of the apex, not the point of contact. Its height z is the lowest apex height that the tip reaches, when lowered vertically, without its interior overlapping the particle or the flat. The particle stays in place. The flat is the zero of height.

Tip and particle are both symmetric about their vertical axes, so z depends on the horizontal distance x ≥ 0 between these axes alone. Points in the vertical plane through both axes are written (horizontal, vertical). The particle centre is P = (0, r), and the centre of the tip sphere is C = (x, z + R).

3. At “touches”

Two spheres that touch from outside have their centres a distance R + r apart, and the contact point lies on the line between the centres. The unit vector from C towards P is n = (−sin θ, −cos θ), where θ is the angle of the contact point on the tip. Hence P = C + (R + r)n, or by components

x = (R + r) sin θ
z = r − R + (R + r) cos θ.

On the spherical end θ < π/2, so cos θ is positive. Eliminating θ therefore leaves the positive root:

z = r − R + √((R + r)² − x²).

The image of the particle is part of a sphere of radius R + r.

4. At the step from “touching” to “lowest possible height”

Touching at one point does not by itself show that the rest of the tip is clear of the particle, or that the tip could not go lower. The first follows from convexity, the second from the tip being solid everywhere above its surface.

Draw the common tangent plane at the contact point. A convex body lies entirely on one side of a tangent plane to its smooth surface, so the whole tip, cone included, is on one side. The particle is on the other side. Their interiors do not overlap.

Raise the tip. Since it is solid all the way up, the raised tip is contained in the original one, and there is still no overlap.

Lower the tip by any amount. The former contact point now lies inside the tip. It is also a surface point of the particle, with interior points of the particle arbitrarily close to it, so the interiors overlap.

The height in comment 3 is thus the lowest one that the particle permits. The flat permits z = 0, because f(0) = 0 and f is nowhere negative. The image is the greater of the two heights.

5. At “height 2r”

Put θ = 0. Then x = 0 and z = r − R + R + r = 2r. The tip radius cancels because it separates apex and tip centre by the same vertical distance over the particle and over the flat.

6. At “base width 4√(Rr)”

As θ grows from zero, x grows and z falls, since dz/dθ = −(R + r) sin θ. The apex reaches the flat when z = 0, at an angle θ₀ given by

cos θ₀ = (R − r)/(R + r).

Then

sin² θ₀ = [(R + r)² − (R − r)²]/(R + r)² = 4Rr/(R + r)²,

and the apex is at

x₀ = (R + r) sin θ₀ = 2√(Rr).

This is the distance from the centre of the image to one side. The full width is twice as large: w = 2x₀ = 4√(Rr).

At this moment the tip touches the flat with its apex and the particle with its flank. The second contact lies at height

R(1 − cos θ₀) = 2Rr/(R + r).

The same height follows from the particle, as r(1 + cos θ₀). It exceeds r when R > r, so the contact is then on the upper half of the particle.

7. At “base”

For w to be the full base width, the image must stay at zero outside x₀. Take the tangent plane at the contact of comment 6, with the apex on the flat. Move the tip outward by a distance Δ > 0. The displacement (Δ, 0) has the component −Δ sin θ₀ along n, which points from tip to particle. The tip moves away from the plane on its own side, and the particle remains on the other. Nothing but the flat then stops the tip, so z = 0 for every x > x₀.

The image meets the flat at an angle. From comment 3, dz/dx = −tan θ, so for R > r the slope just inside the rim is

−tan θ₀ = −2√(Rr)/(R − r).

8. At “on its spherical end throughout”

The angle θ rises from 0 at the centre of the image to θ₀ at its rim. The condition is therefore that θ₀ still belongs to the spherical end:

θ₀ ≤ π/2 − β.

The cosine decreases on this interval, so this is the same as cos θ₀ ≥ sin β, or R − r ≥ (R + r) sin β. Collecting the terms in r and R gives

r/R ≤ (1 − sin β)/(1 + sin β).

For β > 0 the right side is below 1. The condition thus implies R > r: the particle must be smaller than the tip end. The ratio of apparent width to true diameter is w/(2r) = 2√(R/r), which is then greater than 2.

9. At the same words, when the condition fails

Suppose r/R exceeds the limit. With the apex on the flat, the cone then meets the particle first. The outward normal of the cone on the side of the particle is m = (−cos β, −sin β). The tangent plane of the cone also touches the tip sphere at the join, so it lies a distance R from C. The particle touches this plane when

(P − C)·m = R + r.

With P − C = (−x, r − R) this reads x cos β − (r − R) sin β = R + r. The solution is

x_c = [R(1 − sin β) + r(1 + sin β)]/cos β.

To see that this contact is really on the cone, measure its distance t from the join, upward along the side. The unit vector in that direction is (−sin β, cos β), and

t = x_c sin β + (r − R) cos β = [r(1 + sin β) − R(1 − sin β)]/cos β.

This is positive exactly when the condition of comment 8 fails. The tangent-plane argument of comment 7 holds with m in place of n, while a shift of the tip towards the particle makes the two overlap. The base width is therefore 2x_c.

Squaring x_c and using cos² β = (1 − sin β)(1 + sin β) gives

x_c² − 4Rr = {[R(1 − sin β) − r(1 + sin β)]/cos β}².

The right side is a square. A touching cone therefore makes the base wider than 4√(Rr), and the two widths agree at the limit of comment 8.

10. At “width”

The width depends on the height at which it is read. At half the image height, z = r, comment 3 gives √((R + r)² − x²) = R. Hence x² = r² + 2Rr, and the full width at half height is

w_half = 2√(r(r + 2R)).

It also depends on the scan line. The base of the image is a disc of radius 2√(Rr). A line that passes the particle centre at a horizontal distance y < 2√(Rr) cuts this disc along a chord of length 2√(4Rr − y²). The width 4√(Rr) belongs to the line with y = 0.

11. At “height and width” taken together

Under the condition of comment 8, the height H = 2r yields the particle radius without R. Substitution of r = H/2 into w² = 16Rr gives w² = 8RH, so the same image yields the tip radius:

R = w²/(8H).

12. A colloidal CdSe dot on graphite

Model the dot as a rigid sphere of given radius r = 3 nm and the graphite as a rigid flat. Let the tip have an assumed end radius R = 10 nm and an assumed cone half-angle β = 15°. CdSe and graphite enter through these shapes alone, so the results are those of the model.

First check the condition. The ratio r/R is 0.300, below the limit (1 − sin β)/(1 + sin β) = 0.589. Contact with the dot stays on the spherical end, and the formulas of comments 5, 6 and 10 apply:

Image height, 2r: 6 nm
Full base width, 4√(Rr): 21.9 nm
Full width at half height, 2√(r(r + 2R)): 16.6 nm
Height of the flank contact at the rim, 2Rr/(R + r): 4.62 nm

The height equals the true diameter of the dot, while the base width is 3.65 times that diameter.